# Energy-Integrated X-ray Scattering, Pair Density and the Single-Determinant Inelastic Formula

## Result and conventions

Let $N$ electrons be in a nondegenerate ground state $|0\rangle$ with fixed nuclei, and let X-rays transfer momentum $\mathbf q$ to them. Define

$$
\rho_{\mathbf q}=\sum_{j=1}^{N}e^{i\mathbf q\cdot\mathbf r_j},\qquad
F(\mathbf q)=\langle0|\rho_{\mathbf q}|0\rangle .
$$

The scattering strength integrated over energy loss at fixed $\mathbf q$ is

$$
S_{\rm tot}(\mathbf q)=\langle0|\rho_{\mathbf q}^\dagger\rho_{\mathbf q}|0\rangle
=N+\int I(\mathbf u)\,e^{i\mathbf q\cdot\mathbf u}\,d\mathbf u, \tag{1}
$$

where $I(\mathbf u)$ is the distribution of separations of ordered electron pairs, with integral $N(N-1)$. The elastic part is $|F|^2$. If $|0\rangle$ is one determinant of orthonormal spin orbitals, the inelastic part is

$$
S_{\rm inel}(\mathbf q)=N-\sum_{i,j}^{\rm occ}|f_{ij}(\mathbf q)|^2,\qquad
f_{ij}=\langle i|e^{i\mathbf q\cdot\mathbf r}|j\rangle . \tag{2}
$$

Both indices run over all occupied spin orbitals, including $i=j$. Equation (1) holds for correlated states; equation (2) needs the determinant.

Rydberg units are used: $\hbar=1$, $m=1/2$, $e^2=2$ and $c=2/\alpha$, with $\alpha$ the fine-structure constant. Lengths are in bohr and energies in Ry. $S$ is dimensionless.

## From the cross section to a ground-state average

For nonrelativistic electrons, the kinetic energy $(\mathbf p+e\mathbf A/c)^2/2m$ contains $(e^2/2mc^2)\mathbf A^2$. This term is kept to first order. The terms linear in $\mathbf A$, which scatter a photon in second order, are neglected; this requires a photon energy well above the binding energies and away from resonances.

In a volume $V$, a photon mode of frequency $\omega$ enters $\mathbf A$ with amplitude $\sqrt{2\pi c^2/(V\omega)}$. Absorbing photon 1 and emitting photon 2 can come from either factor of $\mathbf A^2$, which gives a factor 2. With $r_e=e^2/mc^2$ and $\mathbf q=\mathbf k_1-\mathbf k_2$, the matrix element is

$$
M_n=r_e\,\frac{2\pi c^2}{V\sqrt{\omega_1\omega_2}}\,
(\boldsymbol\epsilon_2^*\cdot\boldsymbol\epsilon_1)\,
\langle n|\rho_{\mathbf q}|0\rangle .
$$

The golden rule multiplies $|M_n|^2$ by $2\pi$ and by the number of final photon modes, $V\omega_2^2\,d\omega_2\,d\Omega/(8\pi^3c^3)$. Apart from the polarization factor and the electronic strength, the rate is

$$
2\pi\,r_e^2\frac{4\pi^2c^4}{V^2\omega_1\omega_2}\,
\frac{V\omega_2^2}{8\pi^3c^3}
=r_e^2\,\frac{c}{V}\,\frac{\omega_2}{\omega_1}.
$$

Division by the incident flux $c/V$ gives the cross section for the number of scattered photons. With the energy loss $\omega=\omega_1-\omega_2$,

$$
\frac{d^2\sigma}{d\Omega\,d\omega}
=r_e^2|\boldsymbol\epsilon_2^*\cdot\boldsymbol\epsilon_1|^2
\frac{\omega_2}{\omega_1}S(\mathbf q,\omega), \tag{3}
$$

$$
S(\mathbf q,\omega)=\sum_n|\langle n|\rho_{\mathbf q}|0\rangle|^2
\,\delta(\omega-\Delta E_n),\qquad \Delta E_n=E_n-E_0 .
$$

Now divide out the prefactor and integrate over $\omega$ with $\mathbf q$ held fixed. Each delta function gives one, and the operator $\rho_{\mathbf q}$ is the same for every final state. Completeness, $\sum_n|n\rangle\langle n|=1$, then gives

$$
S_{\rm tot}=\sum_n\langle0|\rho_{\mathbf q}^\dagger|n\rangle
\langle n|\rho_{\mathbf q}|0\rangle
=\langle0|\rho_{\mathbf q}^\dagger\rho_{\mathbf q}|0\rangle .
$$

The sum includes the continuum. It also includes states that a photon of finite energy cannot reach, so their weight must be negligible for an experiment to give this sum.

## What is measured about the pairs

Write out the product and separate equal from unequal indices:

$$
\rho_{\mathbf q}^\dagger\rho_{\mathbf q}
=\sum_{j,k}e^{i\mathbf q\cdot(\mathbf r_k-\mathbf r_j)}
=N+\sum_{j\ne k}e^{i\mathbf q\cdot(\mathbf r_k-\mathbf r_j)} .
$$

The pair density and its separation distribution are

$$
P_2(\mathbf r,\mathbf r')=\Big\langle\sum_{j\ne k}
\delta(\mathbf r-\mathbf r_k)\delta(\mathbf r'-\mathbf r_j)\Big\rangle,
\qquad
I(\mathbf u)=\int P_2(\mathbf r'+\mathbf u,\mathbf r')\,d\mathbf r' .
$$

The expectation value of the $j\ne k$ sum is $\iint P_2\,e^{i\mathbf q\cdot(\mathbf r-\mathbf r')}d\mathbf r\,d\mathbf r'$. Substituting $\mathbf r=\mathbf r'+\mathbf u$ gives equation (1). Exchanging the labels $j,k$ shows that $I(\mathbf u)=I(-\mathbf u)$, so the transform is real.

The statement that the scattering measures the pair density therefore needs a restriction: it measures $P_2$ after integration over the position of the pair. Data at all vectors $\mathbf q$ would give $I(\mathbf u)$ by Fourier inversion, but not the full function $P_2(\mathbf r,\mathbf r')$. For randomly oriented targets, only the spherical average of $I$ enters, because the angular average of $e^{i\mathbf q\cdot\mathbf u}$ is $\sin(qu)/(qu)$.

The elastic term is $n=0$. With the electron density $\rho(\mathbf r)$, $F=\int\rho\,e^{i\mathbf q\cdot\mathbf r}d\mathbf r$, and subtraction gives

$$
S_{\rm inel}=N+\iint\big[P_2(\mathbf r,\mathbf r')-\rho(\mathbf r)\rho(\mathbf r')\big]
e^{i\mathbf q\cdot(\mathbf r-\mathbf r')}d\mathbf r\,d\mathbf r' . \tag{4}
$$

If the ground level is degenerate, transitions within it also have zero energy loss, and any that $\rho_{\mathbf q}$ connects add to $|F|^2$ in the elastic part. A degeneracy in spin projection alone adds nothing, because $\rho_{\mathbf q}$ does not act on spin; this is the case for the lattice and hydrogen examples below.

## Reduction for one determinant

Let $x=(\mathbf r,\sigma)$ include spin, and let

$$
\Phi=\frac1{\sqrt{N!}}\sum_P{\rm sgn}(P)\prod_{k=1}^N\phi_{P(k)}(x_k).
$$

Since $|\Phi|^2$ is symmetric in the electrons, the spin-resolved pair density is $N(N-1)$ times the integral of $|\Phi|^2$ over $x_3,\ldots,x_N$. In the double sum over permutations $P$ and $Q$, orthonormality requires $P(k)=Q(k)$ for $k\ge3$. Either $Q=P$, with sign $+$, or $Q$ differs from $P$ by exchange of its first two entries, with sign $-$. For a given ordered pair $i=P(1)$, $j=P(2)$ there are $(N-2)!$ permutations of the rest. The prefactor is $N(N-1)(N-2)!/N!=1$, so

$$
P_2(x,x')=\sum_{i,j}^{\rm occ}\Big[|\phi_i(x)|^2|\phi_j(x')|^2
-\phi_i^*(x)\phi_j(x)\,\phi_j^*(x')\phi_i(x')\Big]. \tag{5}
$$

The original sum has $i\ne j$. Terms with $i=j$ may be added because the two products then cancel.

Multiply by $e^{i\mathbf q\cdot(\mathbf r-\mathbf r')}$, integrate over positions and sum over spins. The first product gives

$$
\sum_i f_{ii}\sum_j f_{jj}^*=|F|^2 .
$$

In the second product, the $x$ integral is $f_{ij}$. The $x'$ integral is $\langle j|e^{-i\mathbf q\cdot\mathbf r}|i\rangle=f_{ij}^*$. The exchange contribution is therefore $-\sum_{ij}|f_{ij}|^2$. In equation (4) the direct term cancels the elastic part, and equation (2) remains.

Orbitals of opposite spin have $f_{ij}=0$, since the plane wave does not act on spin. For a closed shell with real or complex spatial orbitals, the two spins contribute equally:

$$
S_{\rm inel}=N-2\sum_{i,j}^{N/2}|f_{ij}|^2 . \tag{6}
$$

### Blocked transitions

Add unoccupied orbitals $a$ to make a complete one-electron set. Because $e^{i\mathbf q\cdot\mathbf r}$ is unitary,

$$
1=\langle i|e^{-i\mathbf q\cdot\mathbf r}e^{i\mathbf q\cdot\mathbf r}|i\rangle
=\sum_j^{\rm occ}|f_{ji}|^2+\sum_a^{\rm unocc}|f_{ai}|^2 .
$$

Summing over the $N$ occupied orbitals $i$ turns equation (2) into

$$
S_{\rm inel}=\sum_i^{\rm occ}\sum_a^{\rm unocc}|f_{ai}|^2 . \tag{7}
$$

The diagonal terms subtracted in equation (2) leave an electron in its orbital. The off-diagonal terms would put it in an orbital already occupied, which the Pauli principle forbids.

For computation, equation (2) is preferable to equation (7). A finite basis supplies only part of the unoccupied space, and each missing orbital removes a nonnegative term from equation (7). Equation (2) has already used completeness and needs only the occupied orbitals.

The full double sum is unchanged by a unitary rotation $U$ of the occupied orbitals: the matrix $f$ becomes $U^\dagger fU$, and ${\rm Tr}(f^\dagger f)$ keeps its value. The diagonal part alone has no such invariance.

## Correlated states

For a correlated state, equation (4) must be evaluated with its own pair density. In orthonormal spatial orbitals,

$$
S_{\rm tot}=N+\sum_{prst}\Gamma_{prst}\,f_{pr}\,
\langle s|e^{-i\mathbf q\cdot\mathbf r}|t\rangle,\qquad
\Gamma_{prst}=\sum_{\sigma\sigma'}\langle
a_{p\sigma}^\dagger a_{s\sigma'}^\dagger a_{t\sigma'}a_{r\sigma}\rangle .
$$

This is the second-quantized form of the $j\ne k$ sum, and the index order of $\Gamma$ must match that of the stored array.

It is not sufficient to put a correlated one-particle density matrix $\gamma$ into the exchange term. At $q=0$ that replacement would give $N-{\rm Tr}\,\gamma^2=\sum_\nu n_\nu(1-n_\nu)$, where $n_\nu$ are the spin-orbital occupation numbers. This is positive when any occupation is fractional, whereas the true inelastic strength vanishes because $\rho_{\mathbf q=0}=N$ causes no transition.

A lattice model with three fermions, two of one spin and one of the other, shows the size such an error can have. It has seven sites $s=0,\ldots,6$ on an open line, unit hopping, a trap $0.1(s-2.7)^2$ and a pair repulsion $3/(1+|s-s'|)$. At $q=0.9$ per lattice spacing, the explicit sum over final states and the separation distribution both give $S_{\rm tot}=1.4577$ for interacting fermions. The true inelastic part is 1.255, but the exchange formula with the correlated $\gamma$ gives 1.686, which is 34% too large. Without interaction, the determinant formula and the sum over final states agree at 1.5375.

## Small and large momentum transfer

Take $\mathbf q$ along $z$ and let $Z=\sum_jz_j$. For $n\ne0$, the constant term of $\rho_{\mathbf q}$ has no matrix element, and $\langle n|\rho_{\mathbf q}|0\rangle=iq\langle n|Z|0\rangle+O(q^2)$. Completeness gives, to leading order,

$$
S_{\rm inel}\simeq q^2\big(\langle Z^2\rangle-\langle Z\rangle^2\big). \tag{8}
$$

Inelastic scattering at small $q$ therefore measures the fluctuation of the summed electron coordinate. Expanding the square,

$$
\langle Z^2\rangle=\sum_j\langle z_j^2\rangle+\sum_{j\ne k}\langle z_jz_k\rangle,
$$

separates the spread of the density from pair correlation. Numerically, equation (2) obtains a quantity of order $q^2$ by subtracting numbers of order $N$. Equation (8) avoids that cancellation when $q$ is very small.

At large $q$, the transforms $f_{ij}$ of integrable orbital products tend to zero, so $S_{\rm inel}\to N$: the electrons scatter independently.

## Fixed angle instead of fixed momentum transfer

A detector at scattering angle $\theta$ collects photons with different $q$. For final state $n$, $k_2/k_1=1-\Delta E_n/\omega_1$ and

$$
q_n^2=(k_1-k_2)^2+2k_1k_2(1-\cos\theta)
=\left(\frac{\Delta E_n}{c}\right)^2
+q_{\rm el}^2\left(1-\frac{\Delta E_n}{\omega_1}\right), \tag{9}
$$

where $q_{\rm el}^2=2k_1^2(1-\cos\theta)$. The Waller-Hartree approximation replaces $q_n$ by $q_{\rm el}$ and $\omega_2/\omega_1$ by one.

The leading error follows from an energy sum rule. Let $H=\sum_jp_j^2+W$, where $W$ depends on positions alone and therefore commutes with $\rho_{\mathbf q}$. For a real Hamiltonian the eigenstates can be chosen real, so $\rho_{\mathbf q}$ and $\rho_{\mathbf q}^\dagger=\rho_{-\mathbf q}$ have equal transition strengths. Adding their energy-weighted sums gives

$$
2\sum_n\Delta E_n|\langle n|\rho_{\mathbf q}|0\rangle|^2
=\langle0|[\rho_{\mathbf q}^\dagger,[H,\rho_{\mathbf q}]]|0\rangle .
$$

The inner commutator is $\sum_je^{i\mathbf q\cdot\mathbf r_j}(2\mathbf q\cdot\mathbf p_j+q^2)$. Since $[e^{-i\mathbf q\cdot\mathbf r},2\mathbf q\cdot\mathbf p]=2q^2e^{-i\mathbf q\cdot\mathbf r}$, the outer commutator is $2Nq^2$. Thus

$$
\sum_n\Delta E_n|\langle n|\rho_{\mathbf q}|0\rangle|^2=Nq^2 . \tag{10}
$$

For a spherical atom, or after orientational averaging, the strengths $S_n$ summed over degenerate states depend on $q^2$ alone. Drop $(\Delta E_n/c)^2$ in equation (9), which requires $\Delta E_n/\omega_1\ll q_{\rm el}^2/k_1^2$ for the losses that matter and so excludes the near-forward direction. To first order in $\Delta E_n/\omega_1$, the photon-number signal is

$$
\sum_{n\ne0}\left(1-\frac{\Delta E_n}{\omega_1}\right)
\left[S_n-\frac{\Delta E_n}{\omega_1}q_{\rm el}^2
\frac{dS_n}{dq^2}\right]_{q_{\rm el}} .
$$

Equation (10) gives $\sum_n\Delta E_nS_n=Nq^2$, and its derivative gives $\sum_n\Delta E_n\,dS_n/dq^2=N$. The two corrections are equal:

$$
S_{\rm angle}\simeq S_{\rm inel}(q_{\rm el})-\frac{2Nq_{\rm el}^2}{\omega_1}. \tag{11}
$$

For hydrogen at $q_{\rm el}=2$, a calculation with a discretized continuum finds drops of 0.0157 and 0.0078 at photon energies of 500 and 1000 Ry. Equation (11) predicts 0.0160 and 0.0080. The estimate covers kinematics within nonrelativistic $\mathbf A^2$ scattering; it does not include relativistic changes of the interaction.

## Beryllium

The restricted Hartree-Fock determinant of beryllium has two doubly occupied s orbitals, labelled 1 and 2 for 1s and 2s. For two s Gaussians on the nucleus with exponents $a$ and $b$ and $p=a+b$, completing the square gives

$$
\int e^{-pr^2}e^{iqz}\,d\mathbf r
=\left(\frac{\pi}{p}\right)^{3/2}e^{-q^2/4p}.
$$

The form factors are sums of these integrals with orbital coefficients and normalization factors. Equation (6) becomes

$$
S_{\rm inel}=4-2\left(f_{11}^2+f_{22}^2+2|f_{12}|^2\right).
$$

At $q=1$ bohr$^{-1}$ (1.890 Å$^{-1}$), the computed values are $f_{11}=0.9623$, $f_{22}=0.2672$ and $|f_{12}|=0.0241$. Hence

$$
S_{\rm inel}=4-2(0.9260+0.0714+0.0012)=2.003,
$$

$$
|F|^2=[2(0.96229+0.26716)]^2=6.046,\qquad S_{\rm tot}=8.049 .
$$

With $r_e^2=0.07941$ barn, polarization factor one and $\omega_2/\omega_1$ set to one, the inelastic cross section is $2.003\times0.07941=0.159$ barn/sr. For 1000 Ry photons, equation (11) estimates a fixed-angle reduction of 0.008 in $S_{\rm inel}$, or 0.4% of it. This is a first-order value; the dropped $(\Delta E_n/c)^2$ term, weighted by the large 1s losses, makes the reduction smaller by roughly a tenth.

The next table compares Hartree-Fock with full configuration interaction (FCI) in the same basis of ten s and three p Gaussian shells, with exponents $0.05\times3^n$ ($n=0,\ldots,9$) and $0.08\times3^n$ ($n=0,1,2$) bohr$^{-2}$. "Diagonal" omits $f_{12}$.

| $q$ (bohr$^{-1}$) | HF inelastic | Diagonal | FCI inelastic |
|---:|---:|---:|---:|
| 0.25 | 0.331 | 0.331 | 0.238 |
| 0.50 | 1.033 | 1.034 | 0.785 |
| 1.00 | 2.003 | 2.005 | 1.779 |
| 2.00 | 2.497 | 2.515 | 2.488 |
| 4.00 | 3.276 | 3.310 | 3.268 |

Replacing the basis by fourteen s shells changes the Hartree-Fock inelastic values by at most 0.0018 at these five points, and a denser set of 22 s shells changes them by no more than a further 0.0001. In these larger sets the values at $q=1$ become $f_{22}=0.2669$, $|F|^2=6.044$ and $S_{\rm tot}=8.047$, so the last digit quoted above belongs to the basis.

The Hartree-Fock value near 2.5 at $q=2$ can be read from the form factors. There $f_{11}=0.862$, $f_{22}=-0.017$ and $|f_{12}|=0.067$. Assigning the blocked strength by rows, the 2s pair contributes $2(1-f_{22}^2-f_{12}^2)=1.99$, while the 1s pair contributes $2(1-f_{11}^2-f_{12}^2)=0.51$. The outer pair already scatters almost independently; the inner pair does not.

Omitting the cross terms raises $S_{\rm inel}$ by $4|f_{12}|^2$. At $q=4$ this is 0.035, or 1.1% of the Hartree-Fock value. The small error depends on the choice of orbitals. If the two occupied orbitals are rotated by 0.6 rad, the determinant is unchanged, but the diagonal expression at $q=1$ becomes 2.446 or 2.400, depending on the sense of rotation, instead of 2.005. The full sum still gives 2.003.

In relative terms, correlation matters most at small $q$ in this table; the absolute difference is largest at $q=0.5$. Relative to FCI in this basis, Hartree-Fock is 39% too high at $q=0.25$, 13% too high at $q=1$ and 0.2% too high at $q=4$. The last figure understates the effect of correlation. The p exponents stop at 0.72 bohr$^{-2}$ and barely correlate the 1s pair, which controls the inelastic strength at large $q$. With five p shells reaching 10 bohr$^{-2}$, the excess at $q=2$ and $q=4$ is about 1%, while the figures at $q=0.25$ and $q=1$ change little, to about 40% and 13%. The correlated inelastic values then fall by about 0.002, 0.005, 0.010, 0.018 and 0.024 at the five points of the table. At $q=1$ the elastic part moves the other way, from 6.046 to 6.195, so the total changes by less than its inelastic part: it falls from 8.049 to 7.974. The five p shells raise the correlated elastic part by about 0.02 and the total by about 0.01.

Equation (8) locates the small-$q$ difference. In Hartree-Fock, the coefficient of $q^2$ is 5.79 bohr$^2$ in this basis (5.77 bohr$^2$ with a converged s set), all from $\sum_j\langle z_j^2\rangle$. The pair term vanishes because a product of two s orbitals is even in $z$. In FCI,

$$
5.50-1.43=4.08\ \text{bohr}^2
$$

within rounding. Of the total reduction of 1.72 bohr$^2$, 1.43 bohr$^2$ comes from the negative pair term and 0.29 bohr$^2$ from the smaller spread of the density. The five p shells lower each of the two correlated terms by about 0.02 bohr$^2$ and their sum to about 4.04 bohr$^2$. The negative $\sum_{j\ne k}\langle z_jz_k\rangle$ means that, on average, electrons favour opposite sides of the nucleus. One determinant of s orbitals cannot describe this.

These FCI values are a reference within the chosen basis. They omit the tight p functions that correlate the 1s pair, higher angular momenta, the remaining radial incompleteness and relativistic effects. The shift from d and higher shells is not determined here. The numerical check tests the lattice identities, the hydrogen sum rule and fixed-angle correction, and the beryllium form factors.

## Numbers as computed

```
LATTICE, 3 fermions, 7 sites, q = 0.9 per spacing
interacting: S_tot, sum over final states = 1.457714
interacting: S_tot, from pair separations = 1.457714
interacting: true S_inel = 1.255364
interacting: exchange formula (not valid) = 1.686066
noninteracting: S_inel, final states = 1.537471
noninteracting: S_inel, determinant = 1.537471
HYDROGEN, q = 2.0 1/bohr
S_inel, sum over discretized states = 0.93760
S_inel, closed formula = 0.93750
energy-weighted sum = 3.9977 Ry (sum rule 4.0000 Ry)
photon 500 Ry (6.80 keV), angle 66.48 deg:
  fixed-angle signal 0.92194, drop 0.01566, predicted 0.01600
photon 1000 Ry (13.61 keV), angle 31.81 deg:
  fixed-angle signal 0.92978, drop 0.00782, predicted 0.00800
BERYLLIUM, 10 s and 3 p Gaussian shells, N = 4
HF energy = -29.1426 Ry; 14 s shells: -29.1455 Ry
FCI energy, same s,p basis = -29.2665 Ry
largest HF S_inel change with 14 s shells = 0.00180
HF form factors (q in 1/bohr, rest dimensionless)
   q     f_11     f_22    |f_12|   elastic
 0.25  0.99758  0.91618  0.00169  14.64991
 0.50  0.99036  0.70879  0.00661  11.54848
 1.00  0.96229  0.26716  0.02410   6.04626
 2.00  0.86161 -0.01654  0.06702   2.85658
 4.00  0.58709  0.00900  0.09307   1.42133
Inelastic and FCI values (q in 1/bohr, rest dimensionless)
   q   HF inel  no cross  FCI elas  FCI inel
 0.25  0.33089   0.33090  14.71209   0.23754
 0.50  1.03343   1.03360  11.71128   0.78491
 1.00  2.00291   2.00523   6.19533   1.77867
 2.00  2.49675   2.51472   2.85464   2.48837
 4.00  3.27583   3.31048   1.41355   3.26774
q = 1 1/bohr: HF S_tot = 8.04917
q = 1: no-cross value after 0.6 rad rotation = 2.44560
1 1/bohr = 1.88973 1/angstrom
r_e^2 = 0.079408 barn
q = 1: HF inelastic, polarization factor 1 = 0.15905 barn/sr
q = 1, photon 1000 Ry: 2 N q^2/photon energy = 0.00800
Small-q coefficient of S_inel, in bohr^2
HF  one-electron 5.7930, pair 0.0000, total 5.7930
FCI one-electron 5.5048, pair -1.4283, total 4.0765
```
